**Sputter erosion rate from ion current, yield and density**

The program tests the recession speed $v=jY/(qn)$ in atomic units, where $j$ is the ion current per surface area, $Y$ the mean number of atoms removed per ion, $q$ the ion charge number and $n$ the atom density. For 100 µA/cm², $Y=1$, $q=1$ and $5\times10^{22}$ atoms/cm³, it prints 1.2483 Å/s, or 0.1248 nm/s. It asserts that the evaluation in atomic units agrees with a separate evaluation in angstroms and seconds, and that the speed rounds to 0.125 nm/s. It builds fcc crystals with (100) and (110) surfaces, asserts their density and twelve nearest neighbours, and compares the time per layer found from the atom count with the layer spacing divided by $v$. Three simulations with random arrival times and random yields then count the atoms removed in 800 s, one of them with doubly charged ions. Each simulated depth must agree with $vt$ within five standard deviations plus one layer spacing. The output shows depths of 999.7 and 1000.9 Å for singly charged ions, against 998.6 Å from the formula, and 499.8 Å for doubly charged ions, against 499.3 Å. The yield is an input throughout, and surface roughness is not modelled.

## Numerical check

```python
"""
Result under test: a surface sputtered by ions recedes at the speed
    v = j * Y / (q * n)        (atomic units, elementary charge = 1)
j : ion current per unit area of the target surface
Y : mean number of target atoms removed per ion
q : charge number of the ion
n : number of target atoms per unit volume
For j = 100 microampere/cm^2, Y = 1, q = 1, n = 5e22 /cm^3 the speed
is about 0.125 nm/s.  The formula, evaluated in atomic units, is compared
with a count of atoms removed from explicit fcc slabs by random impacts.
"""
import numpy as np
from scipy.constants import e as elementary_charge, physical_constants

# ---------- inputs ----------
current_uA_cm2 = 100.0
density_cm3 = 5.0e22
yield_values = np.array([0, 1, 2, 3])
yield_probabilities = np.array([0.4, 0.3, 0.2, 0.1])
mean_yield = 1.0
assert abs(yield_values @ yield_probabilities - mean_yield) < 1e-12

current_SI = current_uA_cm2 * 1e-6 / 1e-4          # A/m^2
density_SI = density_cm3 * 1e6                     # 1/m^3
current_A_per_ang2 = current_SI * 1e-20            # A/angstrom^2
density_ang = density_SI * 1e-30                   # 1/angstrom^3


# ---------- formula, evaluated in atomic units ----------
def speed_from_formula(charge_number):
    """Return the speed in atomic units and in angstrom/s."""
    bohr = physical_constants["atomic unit of length"][0]
    current_unit = physical_constants["atomic unit of current"][0]
    velocity_unit = physical_constants["atomic unit of velocity"][0]
    j = current_SI * bohr**2 / current_unit
    n = density_SI * bohr**3
    v = j * mean_yield / (charge_number * n)
    return v, v * velocity_unit * 1e10


speed_au, speed = speed_from_formula(1)

# ---------- numerical chain in angstrom and seconds ----------
flux = current_A_per_ang2 / elementary_charge      # ions/(angstrom^2 s)
speed_chain = flux * mean_yield / density_ang
assert abs(speed_chain / speed - 1) < 1e-7
assert round(speed / 10, 3) == 0.125               # nm/s

# ---------- explicit fcc crystal, two faces ----------
a = (4 / density_ang) ** (1 / 3)                   # cubic lattice constant
faces = {
    "100": (np.array([a, a, a]),
            np.array([[0, 0, 0], [.5, .5, 0], [.5, 0, .5], [0, .5, .5]])),
    "110": (np.array([a, a / np.sqrt(2), a / np.sqrt(2)]),
            np.array([[0, 0, 0], [.5, .5, .5]])),
}


def count_nearest_neighbours(cell, basis):
    """Neighbours of the atom at the origin at the fcc distance."""
    shifts = np.array([[i, k, m] for i in range(-2, 3)
                       for k in range(-2, 3) for m in range(-2, 3)])
    points = (shifts[:, None, :] + basis[None, :, :]).reshape(-1, 3) * cell
    distance = np.linalg.norm(points, axis=1)
    assert distance[distance > 1e-9].min() > 0.999 * a / np.sqrt(2)
    return int(np.sum(abs(distance - a / np.sqrt(2)) < 1e-6))


def layer_data(cell, basis):
    """Layer spacing and atoms per area in one layer, from positions."""
    heights = np.unique(np.append(basis[:, 2], 1.0)) * cell[2]
    atoms_in_layer = np.sum(basis[:, 2] == 0)
    return heights[1] - heights[0], atoms_in_layer / (cell[0] * cell[1])


def simulate(face, charge_number, duration, rng):
    """Random impacts; return depth, its standard deviation, ions, atoms."""
    cell, basis = faces[face]
    columns = int(1.0e4 / (cell[0] * cell[1]))     # cells side by side
    area = columns * cell[0] * cell[1]
    cells_deep = int(1100 / cell[2])
    z = (np.arange(cells_deep)[:, None] + basis[None, :, 2]) * cell[2]
    z = np.sort(np.repeat(z.ravel(), columns))     # depth of every atom
    mean_gap = charge_number * elementary_charge / (current_A_per_ang2 * area)
    arrivals = np.cumsum(rng.exponential(mean_gap,
                                         int(1.05 * duration / mean_gap)))
    assert arrivals[-1] > duration
    ions = int(np.searchsorted(arrivals, duration))
    removed = int(rng.choice(yield_values, ions, p=yield_probabilities).sum())
    second_moment = yield_values**2 @ yield_probabilities
    spread = np.sqrt(second_moment * duration / mean_gap)
    return z[removed], spread / (density_ang * area), ions, removed


print(f"ion current density: {current_uA_cm2:.0f} microampere/cm^2")
print(f"atom density: {density_cm3:.1e} 1/cm^3")
print(f"atom density: {density_ang:.4f} 1/angstrom^3")
print(f"mean sputter yield: {mean_yield:.1f} atoms/ion")
print(f"elementary charge: {elementary_charge:.6e} C")
print(f"ion flux, q=1: {flux:.5f} ions/(angstrom^2 s)")
print(f"erosion rate, q=1: {speed_au:.4e} atomic units of velocity")
print(f"erosion rate, q=1: {speed:.4f} angstrom/s")
print(f"erosion rate, q=1: {speed / 10:.4f} nm/s")
print(f"time to remove 1000 angstrom: {1000 / speed:.1f} s")
print(f"fcc lattice constant at this density: {a:.4f} angstrom")

for face, (cell, basis) in faces.items():
    assert count_nearest_neighbours(cell, basis) == 12
    assert abs(len(basis) / np.prod(cell) / density_ang - 1) < 1e-12
    spacing, planar_density = layer_data(cell, basis)
    layer_time = planar_density / (mean_yield * flux)
    assert abs(layer_time / (spacing / speed) - 1) < 1e-7
    print(f"({face}) layer spacing: {spacing:.4f} angstrom")
    print(f"({face}) atoms per layer area: {planar_density:.5f} 1/angstrom^2")
    print(f"({face}) time per layer: {layer_time:.3f} s")

# ---------- random impacts against the formula ----------
duration = 800.0
rng = np.random.default_rng(12345)
print(f"simulated sputtering time: {duration:.0f} s")
print("yield probabilities for 0,1,2,3 atoms:", yield_probabilities)
for face, charge_number in (("100", 1), ("110", 1), ("100", 2)):
    depth, deviation, ions, removed = simulate(face, charge_number,
                                               duration, rng)
    expected = speed_from_formula(charge_number)[1] * duration
    spacing = layer_data(*faces[face])[0]
    # five standard deviations of the count plus one discrete layer
    assert abs(depth - expected) < 5 * deviation + spacing
    tag = f"({face}), q={charge_number}"
    print(f"{tag}: ions {ions}, atoms removed {removed}")
    print(f"{tag}: simulated depth {depth:.1f} angstrom")
    print(f"{tag}: formula depth {expected:.1f} angstrom")
    print(f"{tag}: standard deviation {deviation:.1f} angstrom")

print("verified")
```

It prints:

```
ion current density: 100 microampere/cm^2
atom density: 5.0e+22 1/cm^3
atom density: 0.0500 1/angstrom^3
mean sputter yield: 1.0 atoms/ion
elementary charge: 1.602177e-19 C
ion flux, q=1: 0.06242 ions/(angstrom^2 s)
erosion rate, q=1: 5.7060e-17 atomic units of velocity
erosion rate, q=1: 1.2483 angstrom/s
erosion rate, q=1: 0.1248 nm/s
time to remove 1000 angstrom: 801.1 s
fcc lattice constant at this density: 4.3089 angstrom
(100) layer spacing: 2.1544 angstrom
(100) atoms per layer area: 0.10772 1/angstrom^2
(100) time per layer: 1.726 s
(110) layer spacing: 1.5234 angstrom
(110) atoms per layer area: 0.07617 1/angstrom^2
(110) time per layer: 1.220 s
simulated sputtering time: 800 s
yield probabilities for 0,1,2,3 atoms: [0.4 0.3 0.2 0.1]
(100), q=1: ions 499631, atoms removed 499426
(100), q=1: simulated depth 999.7 angstrom
(100), q=1: formula depth 998.6 angstrom
(100), q=1: standard deviation 2.0 angstrom
(110), q=1: ions 500055, atoms removed 500151
(110), q=1: simulated depth 1000.9 angstrom
(110), q=1: formula depth 998.6 angstrom
(110), q=1: standard deviation 2.0 angstrom
(100), q=2: ions 249819, atoms removed 250656
(100), q=2: simulated depth 499.8 angstrom
(100), q=2: formula depth 499.3 angstrom
(100), q=2: standard deviation 1.4 angstrom
verified
```
